# Angular spread of thermionic electrons entering a metal from GaAs

## Problem

A metal film lies on the (001) face of n-type GaAs at 300 K. Electrons from the Γ valley of the GaAs conduction band, with isotropic mass $m_s=0.067\,m_0$, pass over the Schottky barrier into the metal. Treat the metal as a free-electron gas of mass $m_0$. Its Fermi energy is 5.5 eV and the barrier is 0.8 eV, so the top of the barrier lies $U=5.5+0.8=6.3$ eV above the bottom of the metal band. The interface is flat.

(a) Estimate the rms angle between the electrons' velocity and the interface normal just inside the metal.

(b) Find the distribution of angles, and decide whether reflection at the interface and tunnelling near the barrier top alter it.

(c) Find which rare electrons could spoil the estimate, and how this depends on temperature.

## Solution

### Conventions

The normal is the $z$ axis, and $\theta$ is the polar angle from it. Averages are taken over the particle flux leaving the GaAs, since the question concerns electrons that cross. The opposite flow from the metal is not included. Angles are those at entry, before any scattering in the metal.

At the barrier top, which is taken to lie at the interface, let the electron have wave vector $(\mathbf k_t,k_z)$ measured from the Γ point. Its kinetic energy above the local band edge is $E_z+E_t$, with

$$E_z=\frac{\hbar^2k_z^2}{2m_s},\qquad E_t=\frac{\hbar^2k_t^2}{2m_s}.$$

### (a) The rms angle

**Refraction.** For a flat interface, the potential and the mass depend on $z$ alone. The Hamiltonian is unchanged by a shift along the interface, so the wave function keeps its factor $e^{i\mathbf k_t\cdot\mathbf r}$ on crossing: $\mathbf k_t$ is conserved. The transverse *energy* is not, because the mass changes. In the metal it is

$$\frac{\hbar^2k_t^2}{2m_0}=\frac{m_s}{m_0}\,\frac{\hbar^2k_t^2}{2m_s}=\frac{m_s}{m_0}E_t .$$

The total energy is conserved too. Measured from the metal band bottom it is $U+E_z+E_t$, and in the metal all of it is kinetic. For a free electron the velocity is parallel to the wave vector, so $\sin^2\theta$ is the transverse share of the kinetic energy:

$$\sin^2\theta=\frac{m_s}{m_0}\,\frac{E_t}{U+E_z+E_t}. \tag{1}$$

As a test, a classical trajectory was followed through a smooth change of mass and potential, starting with $E_z=E_t=k_BT$. It emerged at 0.9462°, the angle that (1) gives.

**Thermal average.** With a forward bias of 0.3 V, the occupation at the barrier top is about $4\times10^{-9}$, so Boltzmann statistics apply. The flux carried by a small region of $k$-space is proportional to

$$d^2k_t\,dk_z\,v_z\,e^{-(E_z+E_t)/k_BT},\qquad v_z=\frac{\hbar k_z}{m_s}>0 .$$

Differentiating $E_z$ gives $dE_z=(\hbar^2k_z/m_s)\,dk_z=\hbar v_z\,dk_z$, hence $v_z\,dk_z=dE_z/\hbar$. In the transverse plane, integration over direction gives $2\pi k_t\,dk_t=(2\pi m_s/\hbar^2)\,dE_t$. The flux is therefore distributed as

$$e^{-E_z/k_BT}\,e^{-E_t/k_BT}\,dE_z\,dE_t . \tag{2}$$

Both energies follow the same exponential law, with

$$\langle E_z\rangle=\langle E_t\rangle=k_BT .$$

The normal energy averages $k_BT$ rather than $k_BT/2$ because faster electrons cross more often. The transverse average has two degrees of freedom, each contributing $k_BT/2$.

**Leading order.** Since $k_BT\ll U$, the thermal energy in the denominator of (1) can be dropped, and since the angle is small, $\sin\theta\approx\theta$. Then

$$\theta^2\approx\frac{m_s}{m_0}\frac{E_t}{U},\qquad
\boxed{\theta_{\rm rms}\approx\sqrt{\frac{m_s}{m_0}\frac{k_BT}{U}}}\tag{3}$$

At 300 K, $k_BT=25.85$ meV. The mean transverse energy in the metal is $0.067\times25.85=1.732$ meV, and

$$\theta_{\rm rms}\approx\sqrt{\frac{1.732\times10^{-3}}{6.3}}
=\sqrt{2.749\times10^{-4}}=0.0166\ \text{rad}=0.95^\circ .$$

The electrons travel within about one degree rms of the normal.

**Size of the omitted terms.** Expanding (1) one order further gives

$$\sin^2\theta\approx\frac{m_s}{m_0}\frac{E_t}{U}\left(1-\frac{E_z+E_t}{U}\right).$$

From (2), $\langle E_tE_z\rangle=(k_BT)^2$ and $\langle E_t^2\rangle=2(k_BT)^2$, so $\langle E_t(E_z+E_t)\rangle=3(k_BT)^2$. The mean square is reduced by the factor $1-3k_BT/U$, and its square root by about $1-\tfrac32k_BT/U$, a change of −0.62%. The full flux average of (1) gives 0.944°, which is 0.60% below the estimate.

**Why the beam is narrow.** At the barrier top the electrons are not collimated. An isotropic thermal population weighted by $v_z$ obeys the cosine law, whose rms angle is 49.1°. Crossing the interface adds 6.3 eV to the kinetic energy without adding transverse momentum. The light mass helps as well: for a given thermal energy, a light electron carries little momentum. In (3) these effects give the factors $\sqrt{k_BT/U}=0.064$ and $\sqrt{m_s/m_0}=0.26$.

### (b) Distribution, reflection and tunnelling

At leading order $\theta^2/\theta_{\rm rms}^2=E_t/k_BT$, and $E_t$ is exponentially distributed. The share of the flux inside a cone of half-angle $\theta$ is therefore

$$P(<\theta)=1-e^{-\theta^2/\theta_{\rm rms}^2}. \tag{4}$$

Setting $P=1/2$ gives the median $\theta_{\rm rms}\sqrt{\ln2}=0.79^\circ$. About two thirds of the electrons lie within 1°. If the angle is projected on one plane containing the normal, symmetry gives each of the two transverse directions half the mean square, so the rms projection is $0.95^\circ/\sqrt2=0.67^\circ$.

**A second case: fixed energy.** Suppose that the total energy above the barrier top has one value, $\varepsilon=E_z+E_t$. By (2) the flux is then uniform in $E_t$ between 0 and $\varepsilon$, so $\langle E_t\rangle=\varepsilon/2$. The beam has a sharp edge, reached at $E_t=\varepsilon$:

$$\sin^2\theta_{\max}=\frac{m_s}{m_0}\frac{\varepsilon}{U+\varepsilon}.$$

For small angles the edge lies at $\sqrt2$ times the rms angle for that energy. The thermal flux is a mixture of such cones with mean energy $\langle\varepsilon\rangle=2k_BT$, which restores $\langle E_t\rangle=k_BT$. The mixture has no sharp edge, only the tail in (4).

**Why transmission cancels.** Let the probability of crossing be $D(E_z)$. At leading order the mean transverse energy of the transmitted flux is

$$\langle E_t\rangle=
\frac{\int D(E_z)e^{-E_z/k_BT}dE_z\int_0^\infty E_t e^{-E_t/k_BT}dE_t}
{\int D(E_z)e^{-E_z/k_BT}dE_z\int_0^\infty e^{-E_t/k_BT}dE_t}=k_BT .$$

The integral over $E_z$ cancels, whatever $D$ is. A reflecting interface changes the number of electrons, but not their transverse energies.

For an abrupt step, take the wave function and its normal derivative divided by the mass to be continuous, which conserves the current. With incident, reflected and transmitted amplitudes $1$, $r$ and $t$, this means $1+r=t$ and $v_1(1-r)=v_2t$, where $v_1$ and $v_2$ are the normal velocities in GaAs and in the metal. Substituting $r=t-1$ gives $t=2v_1/(v_1+v_2)$, and the transmitted fraction of the flux is

$$D=\frac{v_2}{v_1}t^2=\frac{4v_1v_2}{(v_1+v_2)^2}.$$

Its flux average here is 0.55, so nearly half the electrons are reflected. This value is for a flat band on the GaAs side; band bending and the image force change $D$ near the barrier top, and the average with it, by up to about a tenth. Beyond leading order the cancellation is not perfect, for two reasons: $v_2$, and so $D$, depends weakly on $E_t$, and the angle in (1) depends weakly on $E_z$, whose distribution is changed by $D$. Together they move the rms angle only from 0.944° to 0.943°.

Tunnelling extends the integral to negative $E_z$. For a doping of $10^{16}$ cm⁻³ and 0.3 V forward bias, the bands bend by 0.40 eV over 240 nm. A WKB estimate, with unit transmission above the top and no image force, gives a tunnelling flux 0.83 times the flux over the top. In a real contact the share is smaller, because the image force lowers and rounds the barrier top, so that some of these electrons pass over it instead. WKB is also crude so near the top. The rms angle of the combined flux is nevertheless 0.946°, because the transverse energies are still thermal.

### (c) Rare electrons at large angles

A mean square is sensitive to a few large values. Here the main beam contributes less than $3\times10^{-4}$ rad², so even a small population at tens of degrees matters.

**Electrons from the L valleys.** These valleys lie roughly $\Delta_L=0.29$ eV above Γ. An L electron carries a large transverse wave vector even at its valley minimum. On a (001) face, with lattice constant $a=0.565$ nm,

$$k_t=\frac{\sqrt2\,\pi}{a}=7.86\ \text{nm}^{-1}.$$

An electron at 6.3 eV in the metal has wave number 12.86 nm⁻¹. The L electron has 0.29 eV more, hence $12.86\sqrt{6.59/6.3}=13.2$ nm⁻¹, and $\sin\theta\approx7.86/13.2=0.60$, or about 37°. Averaging over the thermal spread gives an rms angle of 36.8°.

To find their number, note that $v_z\,dk_z=dE/\hbar$ at fixed $\mathbf k_t$ for any band. The flux from one valley is then proportional to $k_BT\int d^2k_t\,e^{-E_{\min}(\mathbf k_t)/k_BT}$, where $\mathbf k_t$ is now measured from the valley centre and $E_{\min}$ is the lowest energy at that $\mathbf k_t$, reached where $v_z=0$. Let $M$ be the mass tensor and $M_t$ its $2\times2$ transverse block. With $v_z=0$, the relation $\hbar\mathbf k=M\mathbf v$ gives $\hbar\mathbf k_t=M_t\mathbf v_t$, so

$$E_{\min}=\tfrac12\mathbf v_t^{\rm T}M_t\mathbf v_t=\tfrac12\hbar^2\,\mathbf k_t^{\rm T}M_t^{-1}\mathbf k_t .$$

The Gaussian integral is proportional to $\sqrt{\det M_t}$, which for the Γ valley is $m_s$.

For a valley along $[111]$ with longitudinal mass $m_l$ and transverse mass $m_\perp$, set $d=m_l-m_\perp$. Both diagonal elements of $M_t$ are $m_\perp+d/3$, and the off-diagonal ones are $d/3$. Hence

$$\det M_t=\left(m_\perp+\frac d3\right)^2-\left(\frac d3\right)^2
=m_\perp^2+\frac{2m_\perp d}{3}=\frac{m_\perp^2+2m_\perp m_l}{3}.$$

With the rough values $m_l=1.9\,m_0$ and $m_\perp=0.075\,m_0$, the square root is $0.311\,m_0$. The other L valleys are equivalent by symmetry, making four in all. For thermal occupation and the same transmission as for Γ,

$$\frac{\text{L flux}}{\Gamma\ \text{flux}}
=\frac{4\times0.311}{0.067}\,e^{-0.29/0.02585}=2.5\times10^{-4}.$$

One electron in four thousand is enough to be noticed. With 36.8° = 0.642 rad and 0.944° = 0.01648 rad,

$$\langle\theta^2\rangle\approx2.72\times10^{-4}+2.5\times10^{-4}\times0.642^2
=3.75\times10^{-4}\ \text{rad}^2,$$

which gives 1.11°. "About one degree" survives at 300 K, but not with much room.

**Temperature.** In the table, $U$, the masses and $\Delta_L$ are held fixed. The 400 K value with L electrons is sensitive to the rough value of $\Delta_L$: raising or lowering it by 0.02 eV gives 2.1° or 3.3°.

| Temperature (K) | Γ electrons, rms | Γ and L electrons, rms |
|---:|---:|---:|
| 77 | 0.48° | 0.48° |
| 300 | 0.94° | 1.1° |
| 400 | 1.09° | 2.6° |

The Γ column follows the $\sqrt T$ law of (3). The last column departs from it because the L population grows as $e^{-\Delta_L/k_BT}$. At 400 K the L electrons dominate the mean square although they remain a small minority. The rms then no longer describes the width of the main beam, and the median is the better measure.

**Diffraction.** A periodic interface conserves $\mathbf k_t$ only up to a surface reciprocal vector. For unreconstructed GaAs (001) the shortest is $2\sqrt2\,\pi/a=15.73$ nm⁻¹. This exceeds the metal wave number of 12.86 nm⁻¹, so a Γ electron with $k_t\approx0$ would need $k_z^2<0$ in a diffracted beam. Such a beam decays and carries no electrons away. A reconstructed interface has shorter reciprocal vectors and may open diffracted beams. So may a crystalline metal whose surface lattice does not match that of GaAs, since sums of reciprocal vectors from the two lattices can be shorter than either set allows alone.

**Diffuse scattering.** Suppose that a fraction $p$ of the electrons loses its direction at the interface and enters the metal with a cosine-law distribution. Writing $\theta_0$ for the rms angle of the undisturbed beam and $\theta_d=49.1^\circ$ for that of the diffuse part,

$$\langle\theta^2\rangle=(1-p)\theta_0^2+p\,\theta_d^2 .$$

This equals $2\theta_0^2$ when $p=\theta_0^2/(\theta_d^2-\theta_0^2)=3.7\times10^{-4}$. So small a fraction barely moves the median, yet it raises the rms by a factor of $\sqrt2$.

### Real contacts

The barrier, Fermi energy and doping used here are rough typical values for a noble-metal contact on moderately doped GaAs. Two corrections are small. Image-force lowering of the barrier by 19 meV changes $U$ by 0.3%, and hence the angle by about 0.15%. Nonparabolicity of the Γ band, with a rough coefficient of 0.61 eV⁻¹, gives the electrons more momentum at a given energy and raises the rms angle by about 3%.

A central assumption is the flat interface. A deposited film can be polycrystalline, and its interface can be rough or disordered. If every electron were scattered diffusely, the rms angle would be 49° instead of about 1°. The free-electron band is a second condition: if a crystalline film has a band gap along its normal at this energy, equation (1) does not apply.

Where the assumptions hold, an electron crossing 10 nm of metal without scattering is displaced sideways by about $10\ \text{nm}\times0.0166=0.17$ nm rms. This is a ray estimate, not a spot size. It is shorter than the electron wavelength in the metal, 0.49 nm. The thermal spread of $k$, 0.15 nm⁻¹ in each transverse direction, also means that such a beam cannot be localized sideways to better than about 3 nm. Lateral spreading well beyond this in such a film would need a cause other than the thermal motion of Γ electrons, such as scattering, L electrons, confinement of the source to a spot narrower than a few nanometres (which adds transverse momentum), diffraction at a reconstructed or mismatched interface, or the metal's band structure. The numerical output following this text lists the values used.

## Table of computed values

```
GaAs Gamma mass: 0.067 m0
metal Fermi energy: 5.5 eV
Schottky barrier: 0.8 eV
barrier top above metal band bottom U: 6.3 eV
temperature: 300 K
thermal energy kT: 25.85 meV
mean transverse energy in GaAs (quadrature): 25.85 meV
mean transverse energy in metal: 1.732 meV
mean square angle, estimate: 2.749e-04 rad^2
rms angle, estimate: 0.01658 rad
rms angle, estimate: 0.950 deg
rms angle, full flux average: 0.944 deg
relative correction, full average: -0.60 %
relative correction, -1.5 kT/U: -0.62 %
rms angle projected on one plane: 0.672 deg
median angle, estimate: 0.791 deg
sampled flux share below that median: 0.504
trajectory test, angle followed: 0.9462 deg
trajectory test, refraction law: 0.9462 deg
mean transmission of abrupt step: 0.548
rms angle with step reflection: 0.943 deg
doping: 1e+16 cm^-3
forward bias: 0.3 V
relative permittivity: 12.9
band bending: 0.402 eV
depletion width: 240 nm
field at interface: 0.0336 MV/cm
image-force lowering: 19.4 meV
WKB tunnel flux / flux over top: 0.83
rms angle with tunnelling: 0.946 deg
occupation at barrier top: 4.0e-09
nonparabolicity: 0.61 1/eV
nonparabolic change of rms angle: +3.2 %
GaAs lattice constant: 0.565 nm
metal wave number at U: 12.86 1/nm
shortest (001) surface reciprocal vector: 15.73 1/nm
L valley above Gamma: 0.29 eV
L masses, long. and transv.: 1.9, 0.075 m0
L flux mass per valley, formula: 0.311 m0
L flux mass per valley, sampled: 0.311 m0
transverse wave number of L point: 7.86 1/nm
L flux / Gamma flux at 300 K: 2.50e-04
rms angle of L electrons at 300 K: 36.8 deg
rms angle, Gamma and L, at 300 K: 1.11 deg
rms angle, Gamma only, at 77 K: 0.481 deg
rms angle, Gamma and L, at 77 K: 0.48 deg
rms angle, Gamma only, at 400 K: 1.088 deg
rms angle, Gamma and L, at 400 K: 2.60 deg
rms angle of cosine-law diffuse flux: 49.1 deg
diffuse fraction doubling mean square: 3.70e-04
```
